# Which correlation length maximizes roughness power at one spatial frequency?: a program that tests the result

```python
"""
Result under test: a rough edge f(z) has correlation
    R(u) = sigma^2 exp(-|u|/Lc)   (sigma: rms roughness, Lc: correlation length).
Its spectral power S(k) = integral R(u) exp(-i k u) du equals
    2 sigma^2 Lc / (1 + k^2 Lc^2).
At fixed sigma and fixed k != 0 it is largest at Lc = 1/|k|, where S = sigma^2/|k|.
Here k is an angular spatial frequency (rad/nm); x means k*Lc. Lengths are in nm.
Example: air-clad germanium waveguide, parameters chosen for illustration.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfcx, j0

wavelength, n_core, n_air = 7700.0, 4.0, 1.0
width, height = 900.0, 2000.0
sigma, typical_length = 2.0, 50.0
record_length, smoothing = 5000.0, 10.0
index_slope, heating = 4e-4, 60.0      # rough thermo-optic slope (1/K), rise (K)
k0 = 2 * np.pi / wavelength


def slab_index(core, thickness, magnetic=False):
    """Lowest even mode of a symmetric slab in air, from its matching condition."""
    v = 0.5 * k0 * thickness * np.sqrt(core**2 - n_air**2)
    ratio = (core / n_air)**2 if magnetic else 1.0

    def mismatch(u):
        return u * np.sin(u) - ratio * np.sqrt(max(v*v - u*u, 0.0)) * np.cos(u)
    u = brentq(mismatch, 1e-9, min(v, np.pi / 2), xtol=1e-13)
    return np.sqrt(core**2 - (2 * u / (thickness * k0))**2)


def grid_index(core, thickness, magnetic=False):
    """Same mode by diagonalizing the wave equation on a grid."""
    step, half_box = 5.0, 5000.0
    y = np.arange(-half_box + step / 2, half_box, step)
    eps = np.where(np.abs(y) < thickness / 2, core**2, n_air**2)
    if magnetic:
        weight, source = 1 / eps, k0**2 * np.ones_like(eps)
        face = 2 / (eps[1:] + eps[:-1])
    else:
        weight, source = np.ones_like(eps), k0**2 * eps
        face = np.ones(len(eps) - 1)
    left = np.r_[face[0], face]
    right = np.r_[face, face[-1]]
    diagonal = (source - (left + right) / step**2) / weight
    off = face / step**2 / np.sqrt(weight[1:] * weight[:-1])
    last = len(y) - 1
    top = eigh_tridiagonal(diagonal, off, eigvals_only=True,
                           select='i', select_range=(last, last))[0]
    return np.sqrt(top) / k0


def spectrum(correlation, k, reach):
    """Spectral power from its definition, for an even correlation function."""
    return 2 * quad(correlation, 0, reach, weight='cos', wvar=k,
                    epsabs=1e-9, epsrel=1e-11, limit=200)[0]


def power_by_quadrature(k, length):
    return spectrum(lambda u: sigma**2 * np.exp(-u / length), k, 40 * length)


def power_formula(k, length):
    return 2 * sigma**2 * length / (1 + (k * length)**2)


def record_power(k, length, record):
    """Mean periodogram of a record of finite length."""
    return spectrum(lambda u: sigma**2 * (1 - u / record) * np.exp(-u / length),
                    k, min(record, 40 * length))


def best_x(function):
    found = minimize_scalar(lambda t: -function(np.exp(t)), bounds=(-2.5, 2.5),
                            method='bounded', options={'xatol': 1e-8})
    return np.exp(found.x)


# Guided mode and the spatial frequency that radiates at right angles
n_eff = slab_index(n_core, width)
assert abs(n_eff - grid_index(n_core, width)) < 2e-3
beta = k0 * n_eff
k = beta
peak_length = 1 / k
peak_power = sigma**2 / k

# Radiation angle of a rippled edge: sum the waves of many small sources
test_angle = np.radians(60.0)
ripple = beta - k0 * np.cos(test_angle)
z = np.arange(0, 2e5, 50.0)
angles = np.radians(np.linspace(20, 160, 1401))
sources = np.cos(ripple * z) * np.exp(1j * beta * z)
far_field = np.array([abs(np.sum(sources * np.exp(-1j * k0 * np.cos(a) * z)))
                      for a in angles])
found_angle = angles[np.argmax(far_field)]
assert abs(np.degrees(found_angle - test_angle)) < 0.2

# Spectrum formula, global bound, location and height of the peak
for x in np.exp(np.linspace(-3, 3, 25)):
    direct = power_by_quadrature(k, x / k)
    assert abs(direct / power_formula(k, x / k) - 1) < 1e-7
    assert direct <= peak_power * (1 + 1e-8)
    assert abs(direct / power_by_quadrature(k, 1 / (x * k)) - 1) < 1e-7
    assert abs(direct / peak_power - 1 / np.cosh(np.log(x))) < 1e-7
for trial_k in (0.3 * k, k, 4 * k):
    x_found = best_x(lambda x: power_by_quadrature(trial_k, x / trial_k))
    assert abs(x_found - 1) < 2e-4     # a flat top limits the search accuracy
    assert abs(power_by_quadrature(trial_k, x_found / trial_k)
               * trial_k / sigma**2 - 1) < 1e-6
x_numeric = best_x(lambda x: power_by_quadrature(k, x / k))

# Total power over all k returns the fixed variance
for length in (typical_length, peak_length):
    total = quad(lambda t: power_formula(t / length, length) / length,
                 0, np.inf)[0] / np.pi
    assert abs(total / sigma**2 - 1) < 1e-7

# Half-power lengths, found on the directly integrated spectrum
half = [brentq(lambda x: power_by_quadrature(k, x / k) - peak_power / 2, a, b)
        for a, b in ((0.05, 1.0), (1.0, 10.0))]
assert np.allclose(half, [2 - np.sqrt(3), 2 + np.sqrt(3)], rtol=1e-6)

# Cases outside the statement: no peak at k = 0, or with variance growing as Lc
lengths = np.exp(np.linspace(-2, 2, 15)) / k
at_zero = np.array([power_by_quadrature(0.0, s) for s in lengths])
assert np.allclose(at_zero, 2 * sigma**2 * lengths, rtol=1e-7)
growing = np.array([s * power_by_quadrature(k, s) for s in lengths])
assert np.all(np.diff(growing) > 0)

# Other correlations peak elsewhere
x_gauss = best_x(lambda x: spectrum(
    lambda u: np.exp(-(u * k / x)**2), k, 8 * x / k))
x_surface = best_x(lambda x: x**2 * quad(
    lambda t: t * j0(x * t) * np.exp(-t), 0, 40, limit=500)[0])
assert abs(x_gauss - np.sqrt(2)) < 1e-3
assert abs(x_surface - np.sqrt(2)) < 1e-3

# Finite record: full covariance matrix against the weighted integral
step = 5.0
points = (np.arange(int(record_length / step)) + 0.5) * step
covariance = sigma**2 * np.exp(-np.abs(points[:, None] - points) / peak_length)
wave = np.exp(1j * k * points)
matrix_power = np.real(wave.conj() @ covariance @ wave) * step**2 / record_length
assert abs(matrix_power / record_power(k, peak_length, record_length) - 1) < 1e-3
x_record = best_x(lambda x: record_power(k, x / k, record_length))
long_record = 1e5
x_long = best_x(lambda x: record_power(k, x / k, long_record))
assert abs((x_long - 1) * k * long_record - 1) < 0.06   # next order in 1/(kL)
assert abs(record_power(k, peak_length, 1e6) / peak_power - 1) < 1e-3

# Edge smoothed by a Gaussian of standard deviation 'smoothing', variance refixed
ratio = smoothing / typical_length
kept_variance = quad(lambda t: 2 / np.pi / (1 + t*t) * np.exp(-(t * ratio)**2),
                     0, np.inf)[0]
assert abs(kept_variance - erfcx(ratio)) < 1e-7
x_smooth = best_x(lambda x: power_formula(k, x / k)
                  * np.exp(-(k * smoothing)**2) / erfcx(smoothing * k / x))
assert abs(x_smooth - (1 - 2 * k * smoothing / np.sqrt(np.pi))) < 0.003

# All radiation angles, with equal weight per angle
x_angles = best_x(lambda x: quad(
    lambda a: power_formula(beta - k0 * np.cos(a), x / k), 0, np.pi)[0])
length_angles = x_angles / k
shortest, longest = 1 / (beta + k0), 1 / (beta - k0)
assert shortest < length_angles < longest

# Finite height by the effective-index method, and heating. The method is rough here:
# a full-vector solution puts the peak near 487 nm, 26 % above the slab value.
n_film = slab_index(n_core, height, magnetic=True)
assert abs(n_film - grid_index(n_core, height, magnetic=True)) < 5e-3
n_finite = slab_index(n_film, width)
assert abs(n_finite - grid_index(n_film, width)) < 2e-3
length_finite = 1 / (k0 * n_finite)
n_hot = slab_index(n_core + index_slope * heating, width)
length_hot = 1 / (k0 * n_hot)

typical_power = power_by_quadrature(k, typical_length)
partner = 1 / (k**2 * typical_length)
partner_power = power_by_quadrature(k, partner)
double_ratio = power_by_quadrature(k, 2 * peak_length) / peak_power

print(f"wavelength in vacuum: {wavelength:.0f} nm")
print(f"germanium index (rough): {n_core:.1f}")
print(f"guide width: {width:.0f} nm")
print(f"rms roughness sigma: {sigma:.1f} nm")
print(f"vacuum wave number k0: {k0:.4e} rad/nm")
print(f"effective index of slab mode: {n_eff:.4f}")
print(f"beta = k for right-angle radiation: {k:.4e} rad/nm")
print(f"ripple period 2 pi/k: {2*np.pi/k:.1f} nm")
print(f"ripple test, radiation angle found: {np.degrees(found_angle):.1f} deg")
print(f"peak correlation length 1/k: {peak_length:.1f} nm")
print(f"same in Gaussian units: {peak_length*1e-7:.3e} cm")
print(f"k*Lc at peak, numerical search: {x_numeric:.4f}")
print(f"peak spectral power sigma^2/k: {peak_power:.1f} nm^3")
print(f"same in Gaussian units: {peak_power*1e-21:.3e} cm^3")
print(f"typical correlation length (rough): {typical_length:.0f} nm")
print(f"k*Lc at typical length: {k*typical_length:.4f}")
print(f"spectral power at typical length: {typical_power:.1f} nm^3")
print(f"typical power / peak power: {typical_power/peak_power:.4f}")
print(f"partner length of equal power: {partner:.0f} nm")
print(f"spectral power at partner length: {partner_power:.1f} nm^3")
print(f"power at twice the peak length / peak: {double_ratio:.4f}")
print(f"half-power k*Lc: {half[0]:.4f} and {half[1]:.4f}")
print(f"half-power lengths: {half[0]/k:.1f} and {half[1]/k:.1f} nm")
print(f"k*Lc at peak, Gaussian correlation: {x_gauss:.4f}")
print(f"k*Lc at peak, isotropic surface: {x_surface:.4f}")
print(f"peak length, isotropic surface: {x_surface/k:.1f} nm")
print(f"1/k over all angles: {shortest:.1f} to {longest:.1f} nm")
print(f"peak length, equal weight per angle: {length_angles:.1f} nm")
print(f"guide height for finite-height estimate: {height:.0f} nm")
print(f"film index, then guide index: {n_film:.4f}, {n_finite:.4f}")
print(f"peak length with finite height (rough estimate): {length_finite:.1f} nm")
print(f"change from finite height (rough estimate): {100*(length_finite/peak_length-1):.1f} %")
print(f"record length: {record_length:.0f} nm")
print(f"k*Lc at peak, finite record: {x_record:.4f}")
print(f"first-order estimate 1 + 1/(kL): {1+1/(k*record_length):.4f}")
print(f"edge smoothing length: {smoothing:.0f} nm")
print(f"k*Lc at peak, smoothed edge: {x_smooth:.4f}")
print(f"index slope (rough): {index_slope:.1e} 1/K; heating: {heating:.0f} K")
print(f"peak length change on heating: {100*(length_hot/peak_length-1):.2f} %")
print(f"roughness phase n*k0*sigma: {n_core*k0*sigma:.4f} rad")
print("no test failed")
```

Running it gives:

```
wavelength in vacuum: 7700 nm
germanium index (rough): 4.0
guide width: 900 nm
rms roughness sigma: 2.0 nm
vacuum wave number k0: 8.1600e-04 rad/nm
effective index of slab mode: 3.1770
beta = k for right-angle radiation: 2.5924e-03 rad/nm
ripple period 2 pi/k: 2423.7 nm
ripple test, radiation angle found: 60.0 deg
peak correlation length 1/k: 385.7 nm
same in Gaussian units: 3.857e-05 cm
k*Lc at peak, numerical search: 1.0000
peak spectral power sigma^2/k: 1543.0 nm^3
same in Gaussian units: 1.543e-18 cm^3
typical correlation length (rough): 50 nm
k*Lc at typical length: 0.1296
spectral power at typical length: 393.4 nm^3
typical power / peak power: 0.2550
partner length of equal power: 2976 nm
spectral power at partner length: 393.4 nm^3
power at twice the peak length / peak: 0.8000
half-power k*Lc: 0.2679 and 3.7321
half-power lengths: 103.4 and 1439.6 nm
k*Lc at peak, Gaussian correlation: 1.4142
k*Lc at peak, isotropic surface: 1.4142
peak length, isotropic surface: 545.5 nm
1/k over all angles: 293.4 to 562.9 nm
peak length, equal weight per angle: 418.0 nm
guide height for finite-height estimate: 2000 nm
film index, then guide index: 3.5294, 2.7001
peak length with finite height (rough estimate): 453.9 nm
change from finite height (rough estimate): 17.7 %
record length: 5000 nm
k*Lc at peak, finite record: 1.0953
first-order estimate 1 + 1/(kL): 1.0771
edge smoothing length: 10 nm
k*Lc at peak, smoothed edge: 0.9708
index slope (rough): 4.0e-04 1/K; heating: 60 K
peak length change on heating: -0.77 %
roughness phase n*k0*sigma: 0.0065 rad
no test failed
```
